# Photon Bandwidth and the Width of a Normal Auger Line: a numerical check

```python
"""
Result under test: far above threshold a normal Auger line has the full width
G_i + G_f (core-hole width plus two-hole width), whatever the photon bandwidth.
Symbols: x = ion energy, Auger electron included, minus the core-hole energy;
u = Auger energy minus its nominal value; D = photon energy minus threshold;
S = Gaussian photon spectrum; all widths are full widths at half maximum.
The model tests use energies in units of G_i and hbar = 1; the example uses eV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.special import erfc, voigt_profile

FWHM_PER_SIGMA = 2 * np.sqrt(2 * np.log(2))


def lorentz(x, width):
    return width / (2 * np.pi) / (x**2 + width**2 / 4)


def gauss(x, sigma):
    return np.exp(-x**2 / (2 * sigma**2)) / (sigma * np.sqrt(2 * np.pi))


def full_width(x, y):
    fine = np.linspace(x[0], x[-1], 40001)
    values = CubicSpline(x, y)(fine)
    top = np.argmax(values)
    half = values[top] / 2
    left = np.where(values[:top] < half)[0][-1]
    right = top + np.where(values[top:] < half)[0][0]
    return fine[right] - fine[left]


def shape_error(a, b):
    return np.max(np.abs(a / a.max() - b / b.max()))


# --- Hermitian model driven by a light pulse; stable two-hole state ---
band = 25.0
auger = np.linspace(-band, band, 835)
step = auger[1] - auger[0]
ham = np.diag(np.concatenate(([0.0], auger)))
ham[0, 1:] = ham[1:, 0] = np.sqrt(step / (2 * np.pi))  # golden rule, G_i = 1
levels, vectors = np.linalg.eigh(ham)
photo = np.linspace(-20, 20, 401)  # photoelectron energy from line centre
near = np.abs(auger) < 6
near_photo = np.abs(photo) < 6
read_time = 45.0  # after pulse and decay, before the discrete levels revive
above = np.where(photo > 1e-9, 1.0, np.where(photo > -1e-9, 0.5, 0.0))
model_widths, edge_widths, photo_widths = [], [], []
for bandwidth in (0.3, 3.0):
    sigma = bandwidth / FWHM_PER_SIGMA
    pulse = np.exp(-(levels[:, None] + photo)**2 / (4 * sigma**2))
    start = vectors[0] * np.exp(-1j * levels * read_time)
    amplitude = vectors @ (start[:, None] * pulse)
    prob = np.abs(amplitude[1:])**2
    line = prob.sum(axis=1)[near]
    edge_line = (prob @ above)[near]
    photo_line = prob.sum(axis=0)[near_photo]
    x = auger[near]
    # Finite continuum band changes widths by about 1/(pi*band) = 1.3 percent.
    assert shape_error(line, lorentz(x, 1.0)) < 0.03
    edge_formula = lorentz(x, 1.0) * erfc(x / (np.sqrt(2) * sigma)) / 2
    assert shape_error(edge_line, edge_formula) < 0.03
    expected = voigt_profile(photo[near_photo], sigma, 0.5)
    assert shape_error(photo_line, expected) < 0.03
    pick = np.argmin(np.abs(photo - 0.6))
    fixed = lorentz(x, 1.0) * gauss(x + photo[pick], sigma)
    assert shape_error(prob[near, pick], fixed) < 0.03
    model_widths.append(full_width(x, line))
    edge_widths.append(full_width(x, edge_line))
    photo_widths.append(full_width(photo[near_photo], photo_line))
assert max(abs(w - 1) for w in model_widths) < 0.03
assert abs(model_widths[0] - model_widths[1]) < 0.005
assert edge_widths[1] - edge_widths[0] > 0.1
assert photo_widths[1] - photo_widths[0] > 1.0

# --- Hermitian model with two successive decays, propagated in time ---
final_width = 0.8
cont = np.linspace(-30, 30, 401)
gap = cont[1] - cont[0]
ham2 = np.diag(np.concatenate(([0.0], cont)))
ham2[0, 1:] = ham2[1:, 0] = np.sqrt(final_width * gap / (2 * np.pi))
levels2, vectors2 = np.linalg.eigh(ham2)
coupling = np.sqrt(gap / (2 * np.pi)) * np.tile(vectors2[0], (cont.size, 1))
strength = np.linalg.norm(coupling)
unit = (coupling / strength).ravel()
energy = (cont[:, None] + levels2).ravel()
dt, n_steps = 0.015, 2000
phase = np.exp(-1j * energy * dt)
cosine, sine = np.cos(strength * dt), np.sin(strength * dt)
core = 1.0 + 0j
state = np.zeros(energy.size, complex)
for _ in range(n_steps):  # unitary split-step propagation
    overlap = np.sum(unit * state)
    state += unit * ((cosine - 1) * overlap - 1j * sine * core)
    core = cosine * core - 1j * sine * overlap
    state *= phase
state *= np.exp(0.5j * energy * dt)
state = state.reshape(cont.size, levels2.size)
cascade_line = np.sum(np.abs(state)**2, axis=1)
joint = np.abs((state @ vectors2.T)[:, 1:])**2 / gap**2
joint_formula = (lorentz(cont[:, None] + cont, 1.0)
                 * lorentz(cont, final_width)[None, :])
# Both finite bands and the finite level spacing cost a few percent at most.
joint_error = np.max(np.abs(joint - joint_formula)) / joint_formula.max()
assert joint_error < 0.05
inside = np.abs(cont) < 8
cascade_width = full_width(cont[inside], cascade_line[inside])
assert abs(cascade_width / (1.0 + final_width) - 1) < 0.03

# --- Example: tin film, rough values in eV ---
photon, binding, auger_energy = 1487.0, 485.0, 430.0
g_i, g_f = 0.40, 0.20
sources = (0.90, 0.25)
excess = photon - binding
x = np.linspace(-40, 40, 8001)
dx = x[1] - x[0]
u = np.linspace(-8, 8, 801)
kernel = lorentz(x[None, :] - u[:, None], g_f)


def auger_width(detuning, bandwidth):
    sigma = bandwidth / FWHM_PER_SIGMA
    allowed = erfc((x - detuning) / (np.sqrt(2) * sigma)) / 2
    return full_width(u, kernel @ (lorentz(x, g_i) * allowed) * dx)


def selected_width(bandwidth):
    weight = gauss(x, bandwidth / FWHM_PER_SIGMA)
    return full_width(u, kernel @ (lorentz(x, g_i) * weight) * dx)


def voigt_width(gaussian_width, lorentz_width):
    grid = np.linspace(-6, 6, 2401)
    profile = voigt_profile(grid, gaussian_width / FWHM_PER_SIGMA,
                            lorentz_width / 2)
    return full_width(grid, profile)


far = [auger_width(excess, b) for b in sources]
assert all(abs(w - g_i - g_f) < 0.002 for w in far)
detunings = (-1.0, 0.0, 1.0, 10.0)
table = [[auger_width(d, b) for b in sources] for d in detunings]
assert all(abs(w - g_i - g_f) < 0.01 for w in table[-1])
selected_bands = (0.90, 0.25, 0.05)
selected = [selected_width(b) for b in selected_bands]
assert abs(selected_width(30.0) - g_i - g_f) < 0.01
assert g_f < selected[-1] < g_i
assert abs(selected_width(0.03) - g_f) < 0.02

lost = 0.5 - np.arctan(2 * excess / g_i) / np.pi
lost_numeric = quad(lorentz, excess, np.inf, args=(g_i,))[0]
assert abs(lost / lost_numeric - 1) < 1e-5

# --- Post-collision interaction on straight classical paths ---
hartree = const.physical_constants['Hartree energy in eV'][0]
v_p = np.sqrt(2 * excess / hartree)
v_a = np.sqrt(2 * auger_energy / hartree)


def exchange(cosine_angle):
    relative = np.sqrt(v_p**2 + v_a**2 - 2 * v_p * v_a * cosine_angle)
    return 1 / v_p - 1 / relative


delay, angle_cos = 5.0, 0.3
vec_p = np.array([v_p, 0.0])
vec_a = v_a * np.array([angle_cos, np.sqrt(1 - angle_cos**2)])


def power(time):
    distance = vec_p * delay + (vec_p - vec_a) * time
    return -vec_a @ distance / np.linalg.norm(distance)**3


work = quad(power, 0, np.inf)[0]
assert abs(work - exchange(angle_cos) / delay) < 1e-7
mean_exchange = quad(exchange, -1, 1)[0] / 2
assert abs(mean_exchange) < 1e-9
rms_exchange = np.sqrt(quad(lambda c: exchange(c)**2, -1, 1)[0] / 2)
pci_rms = g_i * rms_exchange
pci_worst = g_i * abs(exchange(1.0))

# --- Thermal and metallic effects, rough parameters ---
temperature = 293.0
kt = const.k * temperature / const.e
tin_mass = 118.7
mass_ratio = const.m_e / (tin_mass * const.atomic_mass)
doppler = FWHM_PER_SIGMA * np.sqrt(2 * auger_energy * mass_ratio * kt)
reorganization, mode = 0.05, 0.010
phonon_sigma = np.sqrt(2 * reorganization * kt)
ladder = np.diag(np.sqrt(np.arange(1, 120)), 1)
gap_operator = np.sqrt(reorganization * mode) * (ladder + ladder.T)
population = np.exp(-mode * np.arange(120) / kt)
population /= population.sum()
variance = population @ np.diag(gap_operator @ gap_operator)
# The classical formula misses a quantum correction of order one percent.
assert abs(variance / phonon_sigma**2 - 1) < 0.03
phonon = FWHM_PER_SIGMA * phonon_sigma
alpha, half_width = 0.10, (g_i + g_f) / 2
metal = (np.cos(np.pi * alpha / 2 + (1 - alpha) * np.arctan(u / half_width))
         / (u**2 + half_width**2)**((1 - alpha) / 2))
metal_width = full_width(u, metal)
analyser = 0.30
extra = np.sqrt(phonon**2 + doppler**2 + (FWHM_PER_SIGMA * pci_rms)**2)
broadened = voigt_width(extra, g_i + g_f)
measured = voigt_width(np.hypot(extra, analyser), g_i + g_f)
hbar = const.hbar / const.e * 1e15

print("MODEL TESTS (energies in units of core-hole width)")
for b, w, p, e in zip((0.3, 3.0), model_widths, photo_widths, edge_widths):
    print(f"bandwidth {b:.1f}: Auger {w:.3f}, photoelectron {p:.3f}, "
          f"Auger at threshold {e:.3f}")
print(f"two decays, widths 1.0 and {final_width:.1f}: "
      f"Auger width {cascade_width:.3f}")
print(f"largest joint-density error / peak: {joint_error:.4f}")
print("TIN EXAMPLE (rough inputs)")
print(f"photon energy {photon:.0f} eV; binding energy {binding:.0f} eV")
print(f"excess energy {excess:.0f} eV; Auger energy {auger_energy:.0f} eV")
print(f"core-hole width {g_i:.2f} eV; lifetime {hbar / g_i:.2f} fs")
print(f"two-hole width {g_f:.2f} eV; lifetime {hbar / g_f:.2f} fs")
for b, w in zip(sources, far):
    print(f"source width {b:.2f} eV: photoelectron "
          f"{voigt_width(b, g_i):.3f} eV, Auger {w:.3f} eV, "
          f"wrongly expected Auger {voigt_width(b, g_i + g_f):.3f} eV")
print("Auger width near threshold without post-collision interaction, Gaussian source 0.90 eV then 0.25 eV:")
for d, row in zip(detunings, table):
    print(f"excess {d:+.1f} eV: {row[0]:.3f} eV, {row[1]:.3f} eV")
print("Auger width, resonant or in coincidence with an exact central photoelectron energy:")
for b, w in zip(selected_bands, selected):
    print(f"source width {b:.2f} eV: {w:.3f} eV")
print("NEGLECTED EFFECTS FAR ABOVE THRESHOLD")
print(f"area lost beyond threshold: {lost:.2e} of the line")
print(f"line width / excess energy: {(g_i + g_f) / excess:.2e}")
print(f"photoelectron speed {v_p:.2f} a.u.; Auger speed {v_a:.2f} a.u.")
print(f"post-collision rms shift {pci_rms:.3f} eV; "
      f"parallel emission {pci_worst:.3f} eV")
print(f"temperature {temperature:.0f} K; thermal energy {kt:.4f} eV")
print(f"tin mass {tin_mass:.1f} u; Doppler width {doppler:.3f} eV")
print(f"phonon reorganization energy {reorganization:.3f} eV; "
      f"phonon width {phonon:.3f} eV")
print(f"metallic asymmetry index {alpha:.2f} (no unit); "
      f"resulting Auger width {metal_width:.3f} eV")
print(f"combined Gaussian width without analyser {extra:.3f} eV")
print(f"Auger width with that broadening {broadened:.3f} eV")
print(f"analyser width {analyser:.2f} eV; "
      f"Auger width with it added {measured:.3f} eV")
print("every check passed")
```

Output:

```
MODEL TESTS (energies in units of core-hole width)
bandwidth 0.3: Auger 1.013, photoelectron 1.101, Auger at threshold 0.647
bandwidth 3.0: Auger 1.013, photoelectron 3.578, Auger at threshold 1.030
two decays, widths 1.0 and 0.8: Auger width 1.818
largest joint-density error / peak: 0.0057
TIN EXAMPLE (rough inputs)
photon energy 1487 eV; binding energy 485 eV
excess energy 1002 eV; Auger energy 430 eV
core-hole width 0.40 eV; lifetime 1.65 fs
two-hole width 0.20 eV; lifetime 3.29 fs
source width 0.90 eV: photoelectron 1.133 eV, Auger 0.600 eV, wrongly expected Auger 1.263 eV
source width 0.25 eV: photoelectron 0.526 eV, Auger 0.600 eV, wrongly expected Auger 0.696 eV
Auger width near threshold without post-collision interaction, Gaussian source 0.90 eV then 0.25 eV:
excess -1.0 eV: 1.927 eV, 1.053 eV
excess +0.0 eV: 0.604 eV, 0.504 eV
excess +1.0 eV: 0.595 eV, 0.600 eV
excess +10.0 eV: 0.600 eV, 0.600 eV
Auger width, resonant or in coincidence with an exact central photoelectron energy:
source width 0.90 eV: 0.522 eV
source width 0.25 eV: 0.337 eV
source width 0.05 eV: 0.213 eV
NEGLECTED EFFECTS FAR ABOVE THRESHOLD
area lost beyond threshold: 6.35e-05 of the line
line width / excess energy: 5.99e-04
photoelectron speed 8.58 a.u.; Auger speed 5.62 a.u.
post-collision rms shift 0.021 eV; parallel emission 0.089 eV
temperature 293 K; thermal energy 0.0252 eV
tin mass 118.7 u; Doppler width 0.024 eV
phonon reorganization energy 0.050 eV; phonon width 0.118 eV
metallic asymmetry index 0.10 (no unit); resulting Auger width 0.683 eV
combined Gaussian width without analyser 0.130 eV
Auger width with that broadening 0.629 eV
analyser width 0.30 eV; Auger width with it added 0.751 eV
every check passed
```
